Cut window on a line grating: what happens when one condition changes

THE QUESTION

A block copolymer grating consists of parallel lines at a pitch p = 24 nm. One EUV (extreme ultraviolet) exposure prints an opening, the cut, which must sever one line and leave both its neighbours untouched. The line width w = 11 nm is an assumed value, so the margins below belong to a model grating. The cut starts at its optimum width. Then one condition is changed at a time:

(a) The cut prints 3 nm too wide, or 3 nm too narrow.
(b) Every line is 2 nm wider, at the same pitch.
(c) The pitch is 1 nm larger, or 1 nm smaller, while line width and cut width stay as they were.
(d) The lines are displaced sideways by up to an assumed 1.5 nm.
(e) One cut must sever two adjacent lines instead of one.
(f) The random spread of the overlay error is reduced, or that of the cut width is reduced by the same amount.

For (a) to (e), does the permitted overlay error grow or shrink, and by how much? For (f), which of the two reductions lowers the probability of failure more?

CONVENTIONS

All lengths are measured across the lines, along x. The target line is centred at x = 0, and its neighbours are centred at x = −p and x = +p. Lines and cut have straight edges parallel to each other, and 0 < w < p.

c is the printed width of the cut.
d is the overlay error, the position of the cut centre relative to its intended position. It is positive to the right.
e = c − p is the error of the full cut width relative to the width p. Each cut edge therefore moves by e/2.
A is the overlay allowance: the cut succeeds for every d with |d| ≤ A. A negative A means that no overlay error, not even zero, gives success.

The line counts as severed when the cut covers its full width. A neighbour counts as untouched when its overlap with the cut has zero width. The limiting cases, in which two edges coincide, count as success.

THE STARTING POINT

The right edge of the cut has one place to be: the space between the target line and its right neighbour. If it lies further left, part of the target survives. If it lies further right, the neighbour is damaged. The left edge has the same task in the left space. Each space is p − w wide and centred at a distance p/2 from the target centre. Both edges have the most room on either side when they sit at −p/2 and +p/2, which makes the cut one pitch wide. Each edge may then move by half a space.

The algebra gives the same answer and covers other cut widths. The cut extends from d − c/2 to d + c/2.

Severing the target, which extends from −w/2 to +w/2, requires
|d| ≤ S, with S = (c − w)/2.

Sparing the neighbours, whose inner edges lie at ±(p − w/2), requires
|d| ≤ N, with N = p − (w + c)/2.

Both must hold, so A is the smaller of S and N. Their sum is S + N = p − w, and their difference is S − N = c − p. The smaller of two numbers is half of their sum minus half of the magnitude of their difference. Hence

A = (p − w − |c − p|)/2.

This is largest at c = p, where it equals

B = (p − w)/2.

With e = c − p, the condition for success becomes

|d| + |e|/2 ≤ (p − w)/2.

For the grating in question the optimum cut is 24 nm wide, and its overlay allowance is B = 6.50 nm in either direction. 

(a) THE CUT PRINTS TOO WIDE OR TOO NARROW

Reasoning. A wider cut moves both of its edges outward, each by half the width error. Severing becomes easier and sparing the neighbours becomes harder. The two limits were equal at the start, so the one that shrinks now decides. A narrower cut reverses their roles. The allowance therefore shrinks for either sign of the error, by half its magnitude.

Calculation. With |e| = 3 nm,

A = B − |e|/2 = 5 nm,

a loss of 1.50 nm for both signs.

For an overlay error whose magnitude lies between the two limits S and N, the sign of e decides how the cut fails. Take an overlay error of d = 6 nm, which the optimum cut tolerates. The wide cut then overlaps the right neighbour by 1 nm. The narrow cut leaves a strip of the target 1 nm wide at its left edge. The strip connects the two ends of the line, so the line is not severed.

(b) THE LINES ARE WIDER AT THE SAME PITCH

Reasoning. Let every line grow by δw, symmetrically about its centre. The edges of the target move outward by δw/2, so the cut has more to cover. The inner edges of the neighbours move towards the target by δw/2, so the cut has less room. S and N both fall by δw/2. They remain equal, so the optimum cut width does not move, and changing the cut width cannot recover the loss.

Calculation. With δw = 2 nm and c = p,

A = (p − w − δw)/2 = 5.50 nm,

a loss of 1 nm. If the lines become narrower by the same amount, δw changes sign and the allowance rises to 7.50 nm. This differs from (a): a width error of the cut costs margin for both signs, whereas a width change of the lines costs margin for one sign and gains it for the other.

(c) THE PITCH CHANGES AND THE CUT DOES NOT

Reasoning. Let the pitch change by δp, with d still measured from the centre of the target line. The severing limit S = (c − w)/2 does not contain the pitch. The neighbour limit N contains it with factor 1, because the neighbour moves by the full δp. At the start S = N. A larger pitch raises N, but S still limits the cut, so nothing is gained. A smaller pitch lowers N, which then decides, and the full change of pitch is lost.

Calculation. With c fixed at the old pitch p,

A = (p + δp − w − |δp|)/2 = B + (δp − |δp|)/2.

For δp = +1 nm this gives A = 6.50 nm, the starting value. For δp = −1 nm it gives A = 5.50 nm.

Setting the cut width to the new pitch balances the limits again, and the allowance becomes B + δp/2. It is then 7 nm for the larger pitch and 6 nm for the smaller one. Resetting the cut thus turns no gain into a gain of δp/2, and it halves the loss.

The response to the pitch also depends on the cut width at the start. If the cut is already 3 nm too wide, N is the smaller limit and A is 5 nm. Increasing the pitch by 1 nm now raises A to 6 nm, a gain equal to the full change of pitch. In short, A follows the pitch with slope 1 while c > p, and with slope 0 while c < p.

(d) THE LINES ARE DISPLACED

Reasoning. The starting formula assumes perfectly placed lines. Now let each line be shifted sideways as a whole over the length of the cut, by an unknown amount between −U and +U, independently of the other lines. A cut that succeeds for every such arrangement must cover every position the target can take and avoid every position a neighbour can take. The range swept by one line is w + 2U wide. The grating therefore acts as one with lines wider by 2U, and (b) applies: the optimum cut width stays at p, and the allowance shrinks by U.

The loss is U and not 2U, although two neighbouring lines can move in opposite directions. Each limit compares the cut with one line at a time, so one displacement enters each limit.

Calculation. With U = 1.5 nm and c = p,

A = (p − w − 2U)/2 = B − U = 5 nm.

Two special cases show what a known displacement does.

All lines shift together by u. The permitted range of d moves to u − B ≤ d ≤ u + B. Its length is unchanged, so moving the cut by u restores the full allowance B.

The target alone shifts by u, with 0 ≤ u ≤ 2B. Severing now requires |d − u| ≤ B, while sparing the neighbours still requires |d| ≤ B. The permitted range is u − B ≤ d ≤ B, and its length has shrunk from 2B to 2B − u. For u = 1.5 nm it shrinks from 13 nm to 11.5 nm. Moving the cut to the middle of this range, u/2, gives an allowance of B − u/2 about the new position. Realignment thus recovers all of a common shift, but half of a shift of the target alone.

(e) ONE CUT SEVERS TWO ADJACENT LINES

Reasoning. The cut is now centred on the space between the two target lines. What happens in this middle space does not matter, because the cut covers it. Each cut edge still has to land in one space, of the same width p − w as before. The best cut is one pitch wider, and the overlay allowance does not change.

Calculation. For n adjacent lines the targets together span (n − 1)p + w. The inner edges of the outside neighbours lie at ±[(n + 1)p − w]/2 from the centre of the group. The two limits are

S = [c − (n − 1)p − w]/2,
N = [(n + 1)p − w − c]/2.

Their sum is again p − w, and their difference is c − np. Therefore

A = (p − w − |c − np|)/2.

For n = 2 the optimum width is 48 nm and the allowance is 6.50 nm, as for one line.

The wider cut does lose margin if its width error grows in proportion to its width. A relative error r means |c − np| = r·np, which costs r·np/2. With r = 5 % the cost is 0.600 nm for one line and 1.20 nm for two. The allowance is then 5.90 nm for one line and 5.30 nm for two. An absolute width error costs the same in both cases.

(f) ONE OF THE RANDOM SPREADS IS REDUCED

Premises. Let d and e be independent Gaussian errors with mean zero, on perfect lines. Their standard deviations are σd = 2 nm for the overlay and σe = 2 nm for the full cut width, both assumed. One of them is then reduced to 1.5 nm.

Reasoning. The right edge of the cut is displaced by d + e/2 and the left edge by d − e/2. The larger of the two magnitudes is |d| + |e|/2, so the cut succeeds when both edges stay within ±B. Each edge displacement has the variance

s² = σd² + σe²/4.

The overlay moves an edge by its full amount, while the width error moves it by half, which gives the factor 1/4 in the variance. The two spreads start equal and are reduced to the same value. The overlay reduction therefore removes four times as much edge variance as the width reduction. The prediction is that better overlay lowers the failure probability more.

Calculation. A single edge leaves its space with probability

q = erfc[B/(√2 s)].

The cut fails when at least one edge does so. Its failure probability Q therefore lies between q and 2q. To obtain Q itself, set v = σe/2 and e/2 = v·t. For a given t the overlay must stay within B − v|t|, and averaging over t gives

Q = √(2/π) ∫ exp(−t²/2) erfc[(B − v·t)/(√2 σd)] dt + erfc[B/(√2 v)],

with t running from 0 to B/v. The last term is the probability that the width error alone uses up the margin.

The results are:

Starting spreads: s = 2.24 nm, q = 0.00365, Q = 0.00689.
Overlay spread reduced: s = 1.80 nm, q = 3.11 × 10⁻⁴, Q = 6.20 × 10⁻⁴.
Cut width spread reduced: s = 2.14 nm, q = 0.00234, Q = 0.00418.

Reducing the overlay spread divides the failure probability by 11.1. The same reduction of the width spread divides it by 1.65. The calculation confirms the prediction.

A special case checks the integral. If σe = 2σd, the displacements of the two edges are uncorrelated, because their covariance is σd² − σe²/4 = 0. Being jointly Gaussian, they are then independent. Each has the standard deviation √2 σd, so

Q = 1 − {erf[B/(2σd)]}².

For σd = 2 nm both this expression and the integral give 0.0426.

TWO CHANGES AT ONCE

The formula A = (p − w − |c − p|)/2 also shows which effects add. Line width and cut width enter in separate terms, so their losses add. Lines 2 nm wider together with a cut 3 nm too wide leave

A = B − δw/2 − |e|/2 = 4 nm.

Pitch and cut width share the term |c − p|, so their effects do not simply add. A larger pitch can reduce the error of a cut that is too wide, as the last case in (c) showed.

ANSWERS IN BRIEF

Each entry starts from c = p and B = 6.50 nm.

(a) Cut width error e: the allowance changes by −|e|/2, here −1.50 nm for both signs.
(b) Lines wider by δw: −δw/2, here −1 nm.
(c) Pitch changed by δp with the cut width kept: 0 for a larger pitch and −|δp| for a smaller one, here −1 nm. With the cut width reset to the new pitch: +δp/2 for either sign of δp.
(d) Independent line displacements up to U: −U, here −1.50 nm.
(e) Two adjacent lines instead of one: 0, with the cut widened by one pitch and the same absolute width error.
(f) Equal reduction of equal spreads: the overlay reduction lowers the failure probability more, by a factor of 11.1 against 1.65.